# Hole density under compensation by equilibrium native donors: a program that tests the result

```python
"""
Result under test: equilibrium donors D(q+) compensating ionized acceptors give
p -> [N_A/(q K)]**(1/q), K = N_s exp(-E0/kT)/N_v**q, when p,n << N_A.
p,n: hole and electron densities; N_A: acceptor density; N_s: donor sites;
N_v: effective valence density of states; E0: donor formation energy with the
Fermi level at the valence edge and fixed atomic chemical potentials.
Densities are in cm^-3, energies in eV.
Material inputs are illustrative, SnO2-like values; E0, the hot gap, the acceptor
depth, the vacancy level and the pair binding are assumed.
"""
from itertools import product
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

BOLTZMANN = sc.k / sc.e
T_GROW, T_USE = 1200.0, 300.0
KT = BOLTZMANN * T_GROW
HOLE_MASSES = (1.2, 1.2, 1.6)
ELECTRON_MASSES = (0.3, 0.3, 0.3)
GAP_HOT = 3.0
OXYGEN_SITES, TIN_SITES = 5.6e22, 2.8e22
E0 = -0.8
ACCEPTOR_DEPTH = 0.5
VACANCY_LEVEL = 1.5
PAIR_BINDING = 0.5
DIELECTRIC = 12.0
N_REF = 1e18


def band_states(temperature, masses):
    base = sc.m_e * sc.k * temperature / (2 * np.pi * sc.hbar**2)
    return 2 * np.sqrt(np.prod(masses)) * base**1.5 * 1e-6


NV = band_states(T_GROW, HOLE_MASSES)
NC = band_states(T_GROW, ELECTRON_MASSES)
NI = np.sqrt(NV * NC) * np.exp(-GAP_HOT / (2 * KT))


def donor_constant(energy, q, nv=NV):
    return OXYGEN_SITES * np.exp(-energy / KT) / nv**q


K2 = donor_constant(E0, 2)


def acceptor_constant(temperature):
    nv = band_states(temperature, HOLE_MASSES)
    return nv / 4 * np.exp(-ACCEPTOR_DEPTH / (BOLTZMANN * temperature))


KA_GROW, KA_USE = acceptor_constant(T_GROW), acceptor_constant(T_USE)


def solve_holes(acceptors, q=2, k=K2, ni=NI, k_acc=np.inf, plus=0.0, pair=0.0):
    """Root of neutrality; optional neutral acceptors, D(q-1)+ and pairs."""
    def charge(log_p):
        p = np.exp(log_p)
        donors = k * p**q
        ionized = acceptors / (1 + p / k_acc + pair * donors)
        extra = (q - 1) * donors * (plus / p + pair * ionized)
        return p - ni**2 / p + q * donors + extra - ionized
    return np.exp(brentq(charge, 0.0, np.log(1e21), xtol=1e-13))


def log_slope(function, x, step=1e-3):
    up, down = function(x * np.exp(step)), function(x * np.exp(-step))
    return np.log(up / down) / (2 * step)


# Density of states from direct integration over an anisotropic band.
integral = 2.0
for mass in HOLE_MASSES:
    curvature = sc.hbar**2 / (2 * mass * sc.m_e * sc.k * T_GROW) * 1e18
    integral *= quad(lambda w: np.exp(-curvature * w * w),
                     -np.inf, np.inf)[0] / (2 * np.pi)
assert abs(integral * 1e21 / NV - 1) < 1e-7


def ensemble_holes(acceptors, q, energy, volume=1e-12):
    """Canonical average over every allowed donor count in a finite crystal."""
    count = int(round(acceptors * volume))
    donors = np.arange(count // q + 1)
    holes = count - q * donors
    sites = OXYGEN_SITES * volume
    steps = np.log(sites) + np.log1p(-donors[:-1] / sites)
    arrangements = np.concatenate(([0.0], np.cumsum(steps)))
    log_weight = (arrangements - gammaln(donors + 1) - donors * energy / KT
                  + holes * np.log(NV * volume) - gammaln(holes + 1))
    weight = np.exp(log_weight - log_weight.max())
    return np.sum(weight * holes) / np.sum(weight) / volume


ensemble_results = []
for q, energy in ((1, 0.2), (2, E0), (3, -1.7)):
    low = ensemble_holes(N_REF, q, energy)
    high = ensemble_holes(2 * N_REF, q, energy)
    exponent = np.log(high / low) / np.log(2)
    k = donor_constant(energy, q)
    # Finite particle number and site filling cause differences below 0.1 %.
    assert abs(low / solve_holes(N_REF, q, k, ni=0.0) - 1) < 1e-3
    assert abs(exponent - 1 / q) < 0.01
    ensemble_results.append((q, energy, low, exponent))
    if q > 1:
        crossing = (q * k)**(-1 / (q - 1))
        root = solve_holes(2 * crossing, q, k, ni=0.0)
        slope = log_slope(lambda a: solve_holes(a, q, k, ni=0.0), 2 * crossing)
        assert abs(root / crossing - 1) < 1e-9
        assert abs(slope - 2 / (q + 1)) < 1e-5

# Asymptote, its first correction, and the local exponent.
p_ref = solve_holes(N_REF)
n_ref = NI**2 / p_ref
d_ref = K2 * p_ref**2
p_limit = NV * np.sqrt(N_REF / (2 * OXYGEN_SITES)) * np.exp(E0 / (2 * KT))
small = p_limit / N_REF
assert abs(p_ref / p_limit - 1 + small / 2) < small**2
scan = []
for acceptors in 10.0**np.arange(14, 20):
    p = solve_holes(acceptors)
    n, donors = NI**2 / p, K2 * p**2
    slope = log_slope(solve_holes, acceptors)
    assert abs(slope - acceptors / (p + n + 4 * donors)) < 1e-5
    scan.append((acceptors, p, n, 2 * donors / acceptors, slope))
assert abs(scan[-1][-1] - 0.5) < 0.005


def frozen_donor_holes(acceptors):
    net = acceptors - 2 * d_ref
    return (net + np.sqrt(net**2 + 4 * NI**2)) / 2


frozen_slope = log_slope(frozen_donor_holes, N_REF, 1e-5)
assert abs(frozen_slope / (N_REF / (p_ref + n_ref)) - 1) < 1e-3

# Acceptor mass action from a sum over the number of bound holes.
volume, total_holes = 1e-12, 50000
acceptor_count = int(N_REF * volume)
bound = np.arange(total_holes + 1)
free = total_holes - bound
log_weight = (gammaln(acceptor_count + 1) - gammaln(bound + 1)
              - gammaln(acceptor_count - bound + 1)
              + bound * (np.log(4) + ACCEPTOR_DEPTH / KT)
              + free * np.log(NV * volume) - gammaln(free + 1))
weight = np.exp(log_weight - log_weight.max())
weight /= weight.sum()
mean_bound = np.sum(weight * bound)
measured_ka = ((total_holes - mean_bound) * (acceptor_count - mean_bound)
               / mean_bound / volume)
assert abs(measured_ka / KA_GROW - 1) < 1e-3

# Dilute pair constant from all occupations of three neighbouring tin sites.
fill = N_REF / TIN_SITES
pair_constant = 3 / TIN_SITES * np.exp(PAIR_BINDING / KT)
occupation = np.zeros(4)
for sites in product((0, 1), repeat=3):
    m = sum(sites)
    occupation[m] += fill**m * (1 - fill)**(3 - m) * np.exp(m * PAIR_BINDING / KT)
assert abs(occupation[1] / occupation[0] / (pair_constant * N_REF) - 1) < 1e-3
assert occupation[2] / occupation[1] < 0.01

# Coulomb correlations in the Debye-Hueckel limit.
BJERRUM = sc.e**2 / (4 * np.pi * sc.epsilon_0 * DIELECTRIC * sc.k * T_GROW) * 100


def coulomb_state(acceptors):
    p, k_effective = solve_holes(acceptors), K2
    for _ in range(60):
        strength = acceptors + 4 * k_effective * p**2 + p
        screening = 1 / np.sqrt(4 * np.pi * BJERRUM * strength)
        shift = BJERRUM / (2 * screening)
        k_effective = K2 * np.exp(2 * shift)
        p = solve_holes(acceptors, k=k_effective)
    return p, screening, shift


p_coulomb, screening, shift = coulomb_state(N_REF)
length_nm = screening * 1e7
cloud = quad(lambda r: np.exp(-r / length_nm) / length_nm**2, 0, np.inf)[0]
charging = quad(lambda g: g * BJERRUM * 1e7 * cloud, 0, 1)[0]
assert abs(charging / shift - 1) < 1e-7
coulomb_slope = log_slope(lambda a: coulomb_state(a)[0], N_REF)

# Fermi-Dirac occupation at the calculated Fermi energy.
fermi = KT * np.log(NV / p_ref)
boltz = np.exp(-fermi / KT)
fermi_ratio = 4 / np.sqrt(np.pi) * quad(
    lambda s: s * s / (np.exp(s * s) + boltz), 0, 12,
    epsabs=0, epsrel=1e-11)[0]
assert abs((1 - fermi_ratio) / (boltz / 2**1.5) - 1) < 0.05

# Other neglected effects, each inserted into the neutrality equation.
p_neutral = solve_holes(N_REF, k_acc=KA_GROW)
plus_constant = 2 * NV * np.exp(-VACANCY_LEVEL / KT)
p_plus = solve_holes(N_REF, plus=plus_constant)
p_pair = solve_holes(N_REF, pair=pair_constant)
nv_light = band_states(T_GROW, (1.2, 1.2, 1.2))
p_light = solve_holes(N_REF, k=donor_constant(E0, 2, nv_light))
p_energy = solve_holes(N_REF, k=donor_constant(E0 + 0.1, 2))
assert abs(p_energy / p_ref / np.exp(0.1 / (2 * KT)) - 1) < 0.02


def quenched_holes(acceptors):
    """Hole density after cooling with the donor density held fixed."""
    hot = solve_holes(acceptors, k_acc=KA_GROW)
    fixed_charge = 2 * K2 * hot**2

    def charge(log_p):
        p = np.exp(log_p)
        return p + fixed_charge - acceptors / (1 + p / KA_USE)
    return np.exp(brentq(charge, 0.0, np.log(1e21), xtol=1e-13))


p_use = quenched_holes(N_REF)
ionized = N_REF / (1 + p_neutral / KA_GROW)
n_hot = NI**2 / p_neutral
inventory = p_neutral * (1 + ionized / KA_GROW) - n_hot
assert abs(p_use / (KA_USE * inventory / (ionized - p_neutral + n_hot)) - 1) < 1e-5
p_use_leading = KA_USE * p_neutral * (1 / N_REF + 1 / KA_GROW)
assert abs(p_use_leading / p_use - 1) < 0.06
quench_scan = []
for acceptors in (1e17, 1e18, 1e19):
    slope = log_slope(quenched_holes, acceptors)
    # The leading exponent omits corrections of order the neutral fraction.
    assert abs(slope - (0.5 - KA_GROW / (KA_GROW + acceptors))) < 0.06
    quench_scan.append((acceptors, quenched_holes(acceptors), slope))


def change(value):
    return 100 * (value / p_ref - 1)


print(f"T equilibration = {T_GROW:.0f} K; T use = {T_USE:.0f} K")
print(f"kT equilibration = {KT:.5f} eV")
print("hole masses =", HOLE_MASSES, "electron masses")
print(f"electron mass in band = {ELECTRON_MASSES[0]:.2f} electron masses")
print(f"hot gap = {GAP_HOT:.2f} eV; E0 = {E0:.2f} eV")
print(f"O sites = {OXYGEN_SITES:.2e}; Sn sites = {TIN_SITES:.2e} cm^-3")
print(f"acceptor depth = {ACCEPTOR_DEPTH:.2f} eV")
print(f"vacancy 2+/0 level = {VACANCY_LEVEL:.2f} eV")
print(f"pair binding = {PAIR_BINDING:.2f} eV; permittivity = {DIELECTRIC:.1f}")
print(f"N_v = {NV:.4e}; N_c = {NC:.4e} cm^-3")
print(f"n_i = {NI:.4e} cm^-3; K (q=2) = {K2:.4e} cm^3")
print(f"crossover hole density p* = {1 / (2 * K2):.4e} cm^-3")
print("Canonical sums, N_A from 1e18 to 2e18 cm^-3:")
for q, energy, p, exponent in ensemble_results:
    print(f" q={q}, E0={energy:.2f} eV, p={p:.4e} cm^-3, exponent={exponent:.4f}")
print(f"Reference N_A = {N_REF:.2e} cm^-3")
print(f"p asymptote = {p_limit:.4e}; p solved = {p_ref:.4e} cm^-3")
print(f"p solved = {p_ref * 1e6:.4e} m^-3")
print(f"asymptote error = {100 * (p_limit / p_ref - 1):.3f} %")
print(f"n = {n_ref:.3e}; donors = {d_ref:.4e} cm^-3")
print(f"Fermi energy above valence edge = {fermi:.4f} eV")
print("Scan: N_A, p, n in cm^-3; 2D/N_A; local exponent")
for row in scan:
    print(" {:.0e} {:.4e} {:.3e} {:.5f} {:.4f}".format(*row))
print(f"frozen-donor exponent = {frozen_slope:.2f}")
print("Changes of p at the reference, one effect at a time:")
print(f" Fermi statistics at fixed E_F = {100 * (fermi_ratio - 1):.5f} %")
print(f" neutral acceptors = {change(p_neutral):.2f} %")
print(f" singly charged vacancies, upper size = {change(p_plus):.2f} %")
print(f" donor-acceptor pairs = {change(p_pair):.2f} %")
print(f" Coulomb correlations = {change(p_coulomb):.2f} %")
print(f" all hole masses set to 1.2 = {change(p_light):.2f} %")
print(f" E0 raised by 0.1 eV = {change(p_energy):.2f} %")
print(f"screening length = {length_nm:.3f} nm; shift/kT = {shift:.4f}")
print(f"exponent with Coulomb correlations = {coulomb_slope:.4f}")
print(f"K_A hot = {KA_GROW:.4e}; K_A at use = {KA_USE:.4e} cm^-3")
print(f"hot neutral acceptor fraction = {100 * (1 - ionized / N_REF):.2f} %")
print(f"hot p with neutral acceptors = {p_neutral:.4e} cm^-3")
print(f"leading p at use = {p_use_leading:.4e} cm^-3")
print("After ideal quench: N_A, p in cm^-3; local exponent")
for row in quench_scan:
    print(" {:.0e} {:.4e} {:.4f}".format(*row))
print("OK")
```

Printed output:

```
T equilibration = 1200 K; T use = 300 K
kT equilibration = 0.10341 eV
hole masses = (1.2, 1.2, 1.6) electron masses
electron mass in band = 0.30 electron masses
hot gap = 3.00 eV; E0 = -0.80 eV
O sites = 5.60e+22; Sn sites = 2.80e+22 cm^-3
acceptor depth = 0.50 eV
vacancy 2+/0 level = 1.50 eV
pair binding = 0.50 eV; permittivity = 12.0
N_v = 3.0472e+20; N_c = 3.2987e+19 cm^-3
n_i = 5.0281e+13 cm^-3; K (q=2) = 1.3811e-15 cm^3
crossover hole density p* = 3.6202e+14 cm^-3
Canonical sums, N_A from 1e18 to 2e18 cm^-3:
 q=1, E0=0.20 eV, p=3.6278e+16 cm^-3, exponent=1.0000
 q=2, E0=-0.80 eV, p=1.8847e+16 cm^-3, exponent=0.5040
 q=3, E0=-1.70 eV, p=2.2850e+16 cm^-3, exponent=0.3375
Reference N_A = 1.00e+18 cm^-3
p asymptote = 1.9027e+16; p solved = 1.8847e+16 cm^-3
p solved = 1.8847e+22 m^-3
asymptote error = 0.956 %
n = 1.341e+11; donors = 4.9058e+17 cm^-3
Fermi energy above valence edge = 1.0021 eV
Scan: N_A, p, n in cm^-3; 2D/N_A; local exponent
 1e+14 9.8703e+13 2.561e+13 0.26911 0.5614
 1e+15 4.4893e+14 5.631e+12 0.55670 0.6378
 1e+16 1.7304e+15 1.461e+12 0.82711 0.5472
 1e+17 5.8386e+15 4.330e+11 0.94162 0.5150
 1e+18 1.8847e+16 1.341e+11 0.98115 0.5048
 1e+19 5.9988e+16 4.214e+10 0.99400 0.5015
frozen-donor exponent = 53.06
Changes of p at the reference, one effect at a time:
 Fermi statistics at fixed E_F = -0.00219 %
 neutral acceptors = -1.51 %
 singly charged vacancies, upper size = -0.40 %
 donor-acceptor pairs = -0.66 %
 Coulomb correlations = -11.30 %
 all hole masses set to 1.2 = -13.29 %
 E0 raised by 0.1 eV = 61.22 %
screening length = 4.794 nm; shift/kT = 0.1210
exponent with Coulomb correlations = 0.4440
K_A hot = 6.0525e+17; K_A at use = 3.7942e+10 cm^-3
hot neutral acceptor fraction = 2.98 %
hot p with neutral acceptors = 1.8562e+16 cm^-3
leading p at use = 1.8679e+09 cm^-3
After ideal quench: N_A, p in cm^-3; local exponent
 1e+17 2.7510e+09 -0.3726
 1e+18 1.9263e+09 0.1094
 1e+19 3.8560e+09 0.4181
OK
```
